# Decay of a monolayer island limited by attachment at its edge: a program that tests the result

```python
# Result under test: a circular one-layer island whose edge exchanges atoms
# slowly with an adatom gas held at the straight-step concentration c0 loses
# area at the constant rate 2*pi*kappa*c0*Omega*Gamma, Gamma = beta*Omega/(kT).
# beta: step free energy per length (eV/nm); Omega: area per atom (nm^2)
# kappa: attachment velocity (nm/s); theta0 = c0*Omega: adatom coverage
# D: adatom diffusion constant (nm^2/s); L: distance to outer steps (nm)
# Lengths in nm, energies in eV, times in s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

T = 950.0
kT = const.k * T / const.e
cell = 0.384
Omega = cell**2
beta = 0.1
theta0 = 0.01
c0 = theta0 / Omega
kappa = 1.0e4
D = 3.0e7
L = 1000.0
R0 = 100.0

Gamma = beta * Omega / kT
area0 = np.pi * R0**2
N0 = area0 / Omega
rate = 2 * np.pi * kappa * c0 * Omega * Gamma
tau = area0 / rate


def edge_energy(n):
    """Free energy of the edge of a circular island of n atoms."""
    return 2 * beta * np.sqrt(np.pi * Omega * n)


# --- Linear law against integration with mu from energy differences ---
def atom_loss(t, y):
    n = y[0]
    mu = edge_energy(n + 0.5) - edge_energy(n - 0.5)
    perimeter = 2 * np.sqrt(np.pi * Omega * n)
    return [-perimeter * kappa * (c0 * (1 + mu / kT) - c0)]


fractions = np.array([0.25, 0.5, 0.75, 0.95])
sol = solve_ivp(atom_loss, (0, 0.95 * tau), [N0], t_eval=fractions * tau,
                rtol=1e-8, atol=1e-4)
area_num = sol.y[0] * Omega
law_error = np.max(np.abs(area_num - (area0 - rate * sol.t))) / area0
assert sol.success and law_error < 1e-6


# --- Full exponential instead of the linearised relation ---
def inverse_expm1(x):
    return np.exp(-x) / (-np.expm1(-x))


tau_exp = quad(lambda r: inverse_expm1(Gamma / r) / (kappa * theta0),
               0, R0, epsabs=1e-9, epsrel=1e-9, limit=200)[0]
assert abs(tau_exp / tau - (1 - Gamma / R0)) < 1e-4
R_ten = brentq(lambda r: r / Gamma * np.expm1(Gamma / r) - 1.1,
               Gamma, 100 * Gamma)

# --- Random exchange: birth-death chain obeying detailed balance ---
n_top = int(1.5 * N0)
n_start = int(round(N0))
half = np.arange(n_top + 1) + 0.5
gain = kappa * c0 * 2 * np.sqrt(np.pi * Omega * half)      # n -> n+1
energy = edge_energy(np.arange(n_top + 2))
loss = gain * np.exp(np.diff(energy) / kT)                 # n+1 -> n
gain_l, loss_l = gain.tolist(), loss.tolist()
m_up = 1 / loss_l[n_top - 1]         # reflecting top state
s_up = 2 * m_up**2
mean_life = 0.0
var_life = 0.0
for n in range(n_top - 1, 0, -1):
    up, down = gain_l[n], loss_l[n - 1]
    total = up + down
    p = up / total
    m = (1 + up * m_up) / down       # mean time from n to n-1
    s = (2 / total**2 + 2 * p * (m_up + m) / total
         + p * (s_up + 2 * m_up * m)) / (1 - p)
    if n <= n_start:
        mean_life += m
        var_life += s - m * m
    m_up, s_up = m, s
spread_chain = np.sqrt(var_life) / mean_life
spread_formula = np.sqrt(4 * Omega / (3 * np.pi * Gamma * R0))
assert abs(mean_life / tau - 1) < 0.005   # terms Gamma/R0, Omega/(pi*Gamma*R0)
assert abs(spread_chain / spread_formula - 1) < 0.02


# --- Terrace diffusion between island edge and outer steps ---
def area_rate_terrace(R, diff, cells=4000):
    """Area loss rate from a finite-volume solution for c - c0."""
    r = np.linspace(R, L, cells + 1)
    h = r[1] - r[0]
    g = 2 * np.pi * diff * 0.5 * (r[1:] + r[:-1]) / h
    g_in, g_out = 2 * np.pi * R * kappa, 2 * np.pi * L * kappa
    band = np.zeros((3, cells + 1))
    band[1, :-1] += g
    band[1, 1:] += g
    band[1, 0] += g_in
    band[1, -1] += g_out
    band[0, 1:] = -g
    band[2, :-1] = -g
    source = np.zeros(cells + 1)
    excess = c0 * Gamma / R
    source[0] = g_in * excess
    u = solve_banded((1, 1), band, source)
    return Omega * g_in * (excess - u[0])


def resistance(R, diff):
    return 1 + kappa * R / diff * np.log(L / R) + R / L


D_slow = D * 1e-4
for radius in (R0, R0 / 2):
    for diff in (D, D_slow):
        numeric = area_rate_terrace(radius, diff)
        assert abs(numeric * resistance(radius, diff) / rate - 1) < 1e-4
ratio_fast = area_rate_terrace(R0 / 2, D) / area_rate_terrace(R0, D)
ratio_slow = area_rate_terrace(R0 / 2, D_slow) / area_rate_terrace(R0, D_slow)
assert abs(ratio_fast - 1) < 0.15 and ratio_slow > 1.4
tau_terrace = quad(lambda r: 2 * np.pi * r * resistance(r, D) / rate, 0, R0)[0]

# --- Reservoir slightly above the straight-step concentration ---
s_res = 0.1 * Gamma / R0
tau_super = quad(lambda r: r / (kappa * theta0 * (Gamma - s_res * r)), 0, R0)[0]
closed = (-R0 / s_res - Gamma / s_res**2 * np.log(1 - s_res * R0 / Gamma))
assert abs(tau_super * kappa * theta0 / closed - 1) < 1e-8

# --- Anisotropic step energy and kinetics, from a polygon's energy ---
eps_beta, eps_kappa = 0.2, 0.5


def edge_sum(vec, eps):
    length = np.hypot(vec[0], vec[1])
    angle = np.arctan2(-vec[0], vec[1])       # outward normal
    return beta * (1 + eps * np.cos(2 * angle)) * length


def polygon_rate(aspect, eps_b, eps_k, points=1000):
    """Area loss rate for an ellipse with the area of the example island."""
    a, b = R0 * np.sqrt(aspect), R0 / np.sqrt(aspect)
    t = 2 * np.pi * np.arange(points) / points
    xy = np.array([a * np.cos(t), b * np.sin(t)])
    normal = np.array([b * np.cos(t), a * np.sin(t)])
    normal /= np.hypot(normal[0], normal[1])
    before, after = np.roll(xy, 1, axis=1), np.roll(xy, -1, axis=1)
    step = 1e-4

    def local(shift):
        moved = xy + shift * normal
        return edge_sum(moved - before, eps_b) + edge_sum(after - moved, eps_b)

    dE = (local(step) - local(-step)) / (2 * step)
    phi = np.arctan2(normal[1], normal[0])
    kap = kappa * (1 + eps_k * np.cos(2 * phi))
    return Omega**2 * c0 / kT * np.sum(kap * dE)


aniso_formula = quad(lambda p: (1 + eps_kappa * np.cos(2 * p))
                     * (1 - 3 * eps_beta * np.cos(2 * p)),
                     0, 2 * np.pi)[0] / (2 * np.pi)
iso_ellipse = polygon_rate(2.0, 0.0, 0.0) / rate
energy_only = polygon_rate(2.0, eps_beta, 0.0) / rate
both_circle = polygon_rate(1.0, eps_beta, eps_kappa) / rate
both_ellipse = polygon_rate(2.0, eps_beta, eps_kappa) / rate
assert abs(iso_ellipse - 1) < 1e-3 and abs(energy_only - 1) < 1e-3
assert abs(both_circle - aniso_formula) < 1e-3
assert abs(both_ellipse - aniso_formula) < 1e-3

response = L**2 / D + L / (2 * kappa)
assert response < 0.01 * tau

print("INPUTS (rough values for silicon (001); kappa, L, R0 chosen)")
print(f"temperature T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"cell side = {cell:.3f} nm, Omega = {Omega:.5f} nm^2")
print(f"step free energy beta = {beta:.2f} eV/nm")
print(f"coverage theta0 = {theta0:.3f}, c0 = {c0:.5f} nm^-2")
print(f"kappa = {kappa:.1e} nm/s, D = {D:.1e} nm^2/s")
print(f"R0 = {R0:.0f} nm, L = {L:.0f} nm")
print("MAIN RESULT")
print(f"Gamma = {Gamma:.4f} nm, Gamma/R0 = {Gamma / R0:.6f}")
print(f"mu at R0 = {beta * Omega / R0 * 1e3:.4f} meV")
print(f"initial area = {area0:.1f} nm^2, atoms = {N0:.0f}")
print(f"area loss rate = {rate:.2f} nm^2/s")
print(f"atom loss rate = {rate / Omega:.1f} atoms/s")
print(f"lifetime tau = {tau:.1f} s = {tau / 60:.2f} min")
for f, t_f, a_f in zip(fractions, sol.t, area_num):
    print(f"t = {f:.2f} tau = {t_f:.1f} s: integrated area = {a_f:.1f} nm^2,"
          f" radius = {np.sqrt(a_f / np.pi):.2f} nm")
print(f"largest deviation from line / initial area = {law_error:.1e}")
print("NEGLECTED EFFECTS")
print(f"lifetime with full exponential = {tau_exp:.1f} s")
print(f"radius where exponential rate is 10% higher = {R_ten:.2f} nm")
print(f"terrace term (kappa R0/D) ln(L/R0) = {resistance(R0, D)-1-R0/L:.4f}")
print(f"outer-step term R0/L = {R0 / L:.4f}")
print(f"initial rate with both terms = {area_rate_terrace(R0, D):.2f} nm^2/s")
print(f"lifetime with both terms = {tau_terrace:.1f} s")
print(f"rate(R0/2)/rate(R0), example D = {ratio_fast:.4f}")
print(f"rate(R0/2)/rate(R0), D = {D_slow:.1e} nm^2/s: {ratio_slow:.4f}")
print(f"reservoir excess s for 10% lower initial rate = {s_res:.2e}")
print(f"lifetime with that excess = {tau_super:.1f} s")
print(f"anisotropy amplitudes: beta {eps_beta:.1f}, kappa {eps_kappa:.1f}")
print(f"rate factor, 2:1 ellipse, isotropic = {iso_ellipse:.4f}")
print(f"rate factor, 2:1 ellipse, beta only = {energy_only:.4f}")
print(f"rate factor, circle, beta and kappa = {both_circle:.4f}")
print(f"rate factor, 2:1 ellipse, beta and kappa = {both_ellipse:.4f}")
print(f"rate factor from angular integral = {aniso_formula:.4f}")
print(f"mean lifetime of random-exchange chain = {mean_life:.1f} s")
print(f"relative lifetime spread, chain = {spread_chain:.4f}")
print(f"relative lifetime spread, formula = {spread_formula:.4f}")
print(f"adatom response time L^2/D + L/(2 kappa) = {response:.4f} s")
print("success")
```

Printed output:

```
INPUTS (rough values for silicon (001); kappa, L, R0 chosen)
temperature T = 950 K, kT = 0.08186 eV
cell side = 0.384 nm, Omega = 0.14746 nm^2
step free energy beta = 0.10 eV/nm
coverage theta0 = 0.010, c0 = 0.06782 nm^-2
kappa = 1.0e+04 nm/s, D = 3.0e+07 nm^2/s
R0 = 100 nm, L = 1000 nm
MAIN RESULT
Gamma = 0.1801 nm, Gamma/R0 = 0.001801
mu at R0 = 0.1475 meV
initial area = 31415.9 nm^2, atoms = 213053
area loss rate = 113.17 nm^2/s
atom loss rate = 767.5 atoms/s
lifetime tau = 277.6 s = 4.63 min
t = 0.25 tau = 69.4 s: integrated area = 23561.9 nm^2, radius = 86.60 nm
t = 0.50 tau = 138.8 s: integrated area = 15708.0 nm^2, radius = 70.71 nm
t = 0.75 tau = 208.2 s: integrated area = 7854.0 nm^2, radius = 50.00 nm
t = 0.95 tau = 263.7 s: integrated area = 1570.8 nm^2, radius = 22.36 nm
largest deviation from line / initial area = 4.2e-11
NEGLECTED EFFECTS
lifetime with full exponential = 277.1 s
radius where exponential rate is 10% higher = 0.96 nm
terrace term (kappa R0/D) ln(L/R0) = 0.0768
outer-step term R0/L = 0.1000
initial rate with both terms = 96.17 nm^2/s
lifetime with both terms = 312.4 s
rate(R0/2)/rate(R0), example D = 1.0698
rate(R0/2)/rate(R0), D = 3.0e+03 nm^2/s: 1.5362
reservoir excess s for 10% lower initial rate = 1.80e-04
lifetime with that excess = 297.6 s
anisotropy amplitudes: beta 0.2, kappa 0.5
rate factor, 2:1 ellipse, isotropic = 1.0000
rate factor, 2:1 ellipse, beta only = 1.0000
rate factor, circle, beta and kappa = 0.8500
rate factor, 2:1 ellipse, beta and kappa = 0.8500
rate factor from angular integral = 0.8500
mean lifetime of random-exchange chain = 277.8 s
relative lifetime spread, chain = 0.0590
relative lifetime spread, formula = 0.0589
adatom response time L^2/D + L/(2 kappa) = 0.0833 s
success
```
